**Light-driven population of the singly negative carbon vacancy in 4H-SiC**

The program treats a negative-U vacancy with shares \(f_0,f_1,f_2\) of \(V^0\), \(V^-\) and \(V^{2-}\); only \(V^-\) carries spin in this model. The largest possible \(V^-\) share is \(1/(1+2\sqrt R)\), with \(R=f_0f_2/f_1^2\), and light replaces the equilibrium value of \(R\) by a ratio of optical and capture rates. The program asserts the equilibrium limit against a count of microstates, and the illuminated steady state and its optimum flux at fixed free-electron density against a rate matrix. It also asserts the Coulomb factor against a numerical solution of the radial Schrödinger equation, and the lattice energies against numerical minima and curve crossings. Time-dependent kinetics with photoionized donors agree with the algebraic steady state within 0.3%. For the rough example at 50 K and 100 mW/cm², the \(V^-\) share rises from about \(10^{-64}\) in equilibrium to 0.75 under light. When capture meets no lattice barrier, removing either Coulomb repulsion or donor freeze-out lowers the illuminated share below \(10^{-3}\). The printed half-time also assumes no lattice barrier; such barriers would lengthen it greatly. The output also sizes the effects of mass anisotropy, potential fluctuations, lattice barriers and direct tunnelling.

## Numerical check

```python
# RESULT UNDER TEST: sub-gap light can populate the spin-1/2 state V- of a
# negative-U carbon vacancy, although equilibrium favours spinless V2-.
# f2, f1, f0: shares of V2-, V-, V0.  E1, E2: binding of first, second electron.
# c1, c2: electron capture by V0, V-.  e1, e2: thermal emission from V-, V2-.
# opt1, opt2: photoionization cross sections of V-, V2-.  n: free electrons.
# Light balance: f1/f2=(e2+opt2*flux)/(c2*n), f0/f1=(e1+opt1*flux)/(c1*n).
# Largest share of V-: 1/(1+2*sqrt(R)), R=f0*f2/f1^2.
# Lengths in cm and energies in eV unless a name or comment says otherwise.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq, minimize_scalar

KB = const.k / const.e
RYDBERG = const.value("Rydberg constant times hc in eV")
E1, E2, GAP = 0.5, 0.7, 3.26
RELAX = 0.3
MASS, EPS, VALLEYS = 0.39, 9.8, 3
N_DONOR, N_VAC = 1e16, 1e15
DEPTHS = (0.06, 0.12)
TEMP, PHOTON, POWER = 50.0, 1.5, 0.100       # K, eV, W/cm2
SIGMA_CAPTURE, OPT1 = 1e-15, 1e-17           # cm2
C_DONOR, OPT_DONOR = 1e-6, 1e-16             # cm3/s, cm2
FLUX = POWER / (PHOTON * const.e)


def coulomb_factor(energy, mass=MASS):
    y = 2 * np.pi * np.sqrt(RYDBERG * mass / EPS**2 / energy)
    return y * np.exp(-y) / (-np.expm1(-y))


def thermal_factor(temp, mass=MASS):
    def integrand(x):
        return (2 / np.sqrt(np.pi) * np.sqrt(x) * np.exp(-x)
                * coulomb_factor(x * KB * temp, mass))
    return (quad(integrand, 1e-8, 12, epsabs=0, epsrel=1e-9, limit=300)[0]
            + quad(integrand, 12, 80, epsabs=0, epsrel=1e-9, limit=300)[0])


def band_density(temp):
    m = MASS * const.m_e
    return (2 * VALLEYS * (m * const.k * temp
            / (2 * np.pi * const.hbar**2))**1.5 * 1e-6)


OPT2 = OPT1 * coulomb_factor(PHOTON - E2 - RELAX)


def vacancy_rates(temp, repulsion=None, k1=1.0, k2=1.0):
    speed = 100 * np.sqrt(8 * const.k * temp / (np.pi * MASS * const.m_e))
    factor = thermal_factor(temp) if repulsion is None else repulsion
    c1 = k1 * SIGMA_CAPTURE * speed
    c2 = k2 * SIGMA_CAPTURE * speed * factor
    nc = band_density(temp)
    e1 = c1 * nc / 2 * np.exp(-E1 / (KB * temp))
    e2 = c2 * nc * 2 * np.exp(-E2 / (KB * temp))
    return c1, c2, e1, e2


def shares(n, flux, rates):
    c1, c2, e1, e2 = rates
    r12 = (e2 + OPT2 * flux) / (c2 * n)
    r01 = (e1 + OPT1 * flux) / (c1 * n)
    f1 = 1 / (1 + 1 / r12 + r01)
    return np.array([f1 / r12, f1, f1 * r01])


def neutral_donors(n, temp, depths=DEPTHS):
    nc = band_density(temp)
    return np.array([N_DONOR / 2 / (1 + nc / (2 * n)
                     * np.exp(-d / (KB * temp))) for d in depths])


def steady(temp, flux, depths=DEPTHS, **changes):
    rates = vacancy_rates(temp, **changes)

    def charge(log_n):
        n = np.exp(log_n)
        f = shares(n, flux, rates)
        ionized = N_DONOR - neutral_donors(n, temp, depths).sum()
        return (n + N_VAC * (2 * f[0] + f[1]) - ionized) / N_DONOR
    n = np.exp(brentq(charge, np.log(1e-5), np.log(1e18), xtol=1e-12))
    return n, shares(n, flux, rates), rates


# Test 1: equilibrium from explicit microstates, at 300 K.
def microstate_shares(mu, temp):
    totals = np.zeros(3)
    for up in (0, 1):
        for down in (0, 1):
            count = up + down
            energy = (0, -E1, -E1 - E2)[count]
            totals[2 - count] += np.exp(-(energy - mu * count) / (KB * temp))
    return totals / totals.sum()


def equilibrium_cap(temp):
    return 1 / (1 + np.exp((E2 - E1) / (2 * KB * temp)))


best = minimize_scalar(lambda mu: -microstate_shares(mu, 300)[1],
                       bounds=(-0.9, -0.3), method="bounded",
                       options={"xatol": 1e-10})
assert abs(-best.fun / equilibrium_cap(300) - 1) < 1e-6
assert abs(best.x + (E1 + E2) / 2) < 1e-4


# Test 2: steady shares from the rate matrix, then the maximum over flux.
def matrix_shares(n, flux, rates):
    c1, c2, e1, e2 = rates
    a1, a2 = e1 + OPT1 * flux, e2 + OPT2 * flux
    matrix = np.array([[-a2, c2 * n, 0],
                       [a2, -c2 * n - a1, c1 * n],
                       [1, 1, 1]])
    return np.linalg.solve(matrix, [0, 0, 1])


mu_test = -0.62
n_test = band_density(300) * np.exp(mu_test / (KB * 300))
dark_matrix = matrix_shares(n_test, 0, vacancy_rates(300))
assert np.allclose(dark_matrix, microstate_shares(mu_test, 300), rtol=1e-6)

n_dark, f_dark, _ = steady(TEMP, 0)
n_light, f_light, rates = steady(TEMP, FLUX)
c1, c2, e1, e2 = rates
assert np.allclose(matrix_shares(n_light, FLUX, rates), f_light, rtol=1e-7)
light_ratio = OPT1 * c2 / (OPT2 * c1)
light_cap = 1 / (1 + 2 * np.sqrt(light_ratio))
best_flux = minimize_scalar(
    lambda q: -matrix_shares(n_light, np.exp(q), rates)[1],
    bounds=(np.log(1e14), np.log(1e23)), method="bounded",
    options={"xatol": 1e-9})
flux_opt = n_light * np.sqrt(c1 * c2 / (OPT1 * OPT2))
assert abs(-best_flux.fun / light_cap - 1) < 1e-7
assert abs(np.exp(best_flux.x) / flux_opt - 1) < 1e-2


# Test 3: Coulomb factor from the radial Schroedinger equation.
def radial_factor(k):
    start, end = 1e-6, 400.0
    sol = solve_ivp(lambda r, u: [u[1], (2 / r - k * k) * u[0]],
                    (start, end), [start * (1 + start), 1 + 2 * start],
                    method="DOP853", rtol=1e-9, atol=1e-11)
    assert sol.success
    u, du = sol.y[:, -1]
    p = np.sqrt(k * k - 2 / end)
    return 1 / (k * (p * u * u + du * du / p))


RY_STAR = RYDBERG * MASS / EPS**2
for k in (0.8, 3.0):
    # The finite outer radius leaves an error below about 1e-4.
    assert abs(radial_factor(k) / coulomb_factor(k*k*RY_STAR) - 1) < 3e-4

factor = thermal_factor(TEMP)
x_peak = (np.pi**2 * RY_STAR / (KB * TEMP))**(1 / 3)
factor_saddle = 8 / np.sqrt(3) * x_peak**2 * np.exp(-3 * x_peak)
# The leading saddle-point result has a relative error of order 1/x_peak.
assert abs(factor_saddle / factor - 1) < 0.06

# Test 4: lattice model, with numerical minima and curve crossings.
coupling = np.sqrt(2 * RELAX)
site_energy = -(E1 - RELAX)
repulsion_bare = E1 - E2 + 2 * RELAX


def surface(count, q):
    return (count * site_energy + repulsion_bare * count * (count - 1) / 2
            - coupling * count * q + q * q / 2)


minima = [minimize_scalar(lambda q, c=c: surface(c, q)).x for c in range(3)]
vertical, barriers = [], []
for count, depth in ((1, E1), (2, E2)):
    thermal = (surface(count - 1, minima[count - 1])
               - surface(count, minima[count]))
    jump = surface(count - 1, minima[count]) - surface(count, minima[count])
    cross = brentq(lambda q: surface(count, q) - surface(count - 1, q), -9, 9)
    barrier = (surface(count - 1, cross)
               - surface(count - 1, minima[count - 1]))
    assert abs(thermal - depth) < 1e-7
    assert abs(jump - depth - RELAX) < 1e-6
    assert abs(barrier - (depth - RELAX)**2 / (4 * RELAX)) < 1e-6
    vertical.append(jump)
    barriers.append(barrier)
assert vertical[0] < vertical[1] < PHOTON < GAP - E2

# Test 5: full kinetics, including photoionization of donors.
SCALE_N, SCALE_D = 1e12, 1e15
donor_emission = np.array([C_DONOR * band_density(TEMP) / 2
                           * np.exp(-d / (KB * TEMP)) for d in DEPTHS])


def kinetics(_, y, flux):
    n, donors = y[0] * SCALE_N, y[1:3] * SCALE_D
    f1, f0 = y[3:]
    f2 = 1 - f1 - f0
    d_donors = (C_DONOR * n * (N_DONOR / 2 - donors)
                - (donor_emission + OPT_DONOR * flux) * donors)
    flow2 = (e2 + OPT2 * flux) * f2 - c2 * n * f1
    flow1 = (e1 + OPT1 * flux) * f1 - c1 * n * f0
    dn = -d_donors.sum() + N_VAC * (flow2 + flow1)
    return np.r_[dn / SCALE_N, d_donors / SCALE_D, flow2 - flow1, flow1]


def electron_total(y):
    return (y[0] * SCALE_N + y[1:3].sum() * SCALE_D
            + N_VAC * (2 * (1 - y[3] - y[4]) + y[3]))


start = np.r_[n_dark / SCALE_N, neutral_donors(n_dark, TEMP) / SCALE_D,
              f_dark[1], f_dark[2]]
lit = solve_ivp(kinetics, (0, 60), start, args=(FLUX,), method="Radau",
                rtol=1e-7, atol=1e-10)
assert lit.success
final = lit.y[:, -1]
assert abs(electron_total(final) / N_DONOR - 1) < 1e-5
# Donor photoionization is absent from the algebraic solution.
assert abs(final[3] / f_light[1] - 1) < 3e-3


def half_signal(_, y, flux):
    return y[3] - final[3] / 2


half_signal.terminal = True
half_signal.direction = -1
decay = solve_ivp(kinetics, (0, 300), final, args=(0.0,), method="Radau",
                  rtol=1e-7, atol=1e-10, events=half_signal)
assert decay.success and len(decay.t_events[0]) == 1
half_time = decay.t_events[0][0]
fast, slow = np.log(2) / (c2 * n_light), np.log(2) / (c2 * n_dark)
assert 0.98 * fast < half_time < 1.02 * slow

# Test 6: remove each proposed cause while keeping the same light.
no_repulsion = steady(TEMP, FLUX, repulsion=1.0)[1][1]
no_freeze = steady(TEMP, FLUX, depths=(0.0, 0.0))[1][1]
assert f_light[1] > 0.1 and f_dark[1] < 1e-20
assert no_repulsion < 0.05 * f_light[1]
assert no_freeze < 0.05 * f_light[1]

# Sizes of neglected effects.
slowing = np.exp(-np.array(barriers) / (KB * TEMP))
with_barriers = steady(TEMP, FLUX, k1=slowing[0], k2=slowing[1])[1]
mass_shares = [steady(TEMP, FLUX, repulsion=thermal_factor(TEMP, m))[1][1]
               for m in (0.31, 0.58)]
charged = 2 * (n_light + N_VAC * (2 * f_light[0] + f_light[1]))
spacing = (3 / (4 * np.pi * charged))**(1 / 3)
fluctuation = const.e / (4*np.pi*const.epsilon_0*EPS*spacing*0.01)
with_fluctuation = steady(TEMP, FLUX,
                          k2=np.exp(fluctuation / (KB * TEMP)))[1][1]
radius = 100 * const.hbar / np.sqrt(2*MASS*const.m_e*DEPTHS[0]*const.e)
reach = radius / 2 * np.log(c1 / (np.pi * radius**3 * OPT2 * FLUX))
neutral = neutral_donors(n_light, TEMP).sum()
tunnel_share = 1 - np.exp(-4 * np.pi / 3 * reach**3 * neutral)


def polarization(temp):
    return np.tanh(const.h * 9.5e9 / (2 * const.k * temp))


warming = 1 - polarization(TEMP + 1) / polarization(TEMP)

print(f"Donors, vacancies: {N_DONOR:.1e}, {N_VAC:.1e} cm^-3")
print(f"Donor depths: {DEPTHS[0]:.2f}, {DEPTHS[1]:.2f} eV")
print(f"E1, E2, U: {E1:.2f}, {E2:.2f}, {E1-E2:.2f} eV")
print(f"Temperature, kT: {TEMP:.0f} K, {1000*KB*TEMP:.3f} meV")
print(f"Mass, permittivity, valleys: {MASS:.2f}, {EPS:.1f}, {VALLEYS}")
print(f"Effective Rydberg: {1000*RY_STAR:.1f} meV")
print(f"Light: {1000*POWER:.0f} mW/cm2 at {PHOTON:.2f} eV")
print(f"Photon flux: {FLUX:.3e} cm^-2 s^-1")
print(f"Capture cross section, V0: {SIGMA_CAPTURE:.1e} cm2")
print(f"Optical cross sections V-, V2-: {OPT1:.2e}, {OPT2:.2e} cm2")
print(f"Conduction-band density: {band_density(TEMP):.3e} cm^-3")
mu_dark = KB * TEMP * np.log(n_dark / band_density(TEMP))
print(f"Dark Fermi level from band edge: {mu_dark:.4f} eV")
print(f"V2-/V0 crossover Fermi level: {-(E1+E2)/2:.2f} eV")
print(f"Equilibrium V- cap, 50 K: {equilibrium_cap(50):.2e}")
print(f"Equilibrium V- cap, 300 K: {equilibrium_cap(300):.4f}")
print(f"Dark V- share: {f_dark[1]:.2e}")
print(f"Thermal Coulomb factor: {factor:.3e}")
print(f"Its saddle estimate: {factor_saddle:.3e}")
print(f"Photoelectron Coulomb factor: {OPT2/OPT1:.3f}")
print(f"Capture c1, c2: {c1:.3e}, {c2:.3e} cm3/s")
print(f"Free electrons dark, lit: {n_dark:.3e}, {n_light:.3e} cm^-3")
print(f"V2- photoionization rate: {OPT2*FLUX:.3f} s^-1")
print(f"V- photoionization rate: {OPT1*FLUX:.3f} s^-1")
print(f"V- recapture rate, lit: {c2*n_light:.3f} s^-1")
print(f"V0 capture rate, lit: {c1*n_light:.3e} s^-1")
print(f"Lit shares V2-, V-: {f_light[0]:.4f}, {f_light[1]:.4f}")
print(f"Lit share V0: {f_light[2]:.2e}")
print(f"Lit V- density: {N_VAC*f_light[1]:.3e} cm^-3")
print(f"V- share from full kinetics: {final[3]:.4f}")
print(f"Light R and V- cap: {light_ratio:.3e}, {light_cap:.4f}")
print(f"Best flux at fixed n: {flux_opt:.3e} cm^-2 s^-1")
print(f"Half-time after light-off: {half_time:.2f} s")
print(f"V- share without repulsion: {no_repulsion:.2e}")
print(f"V- share without freeze-out: {no_freeze:.2e}")
for milliwatt in (1, 10, 1000):
    value = steady(TEMP, FLUX * milliwatt / (1000 * POWER))[1][1]
    print(f"V- share at {milliwatt} mW/cm2: {value:.4f}")
for temp in (40, 60, 77, 100):
    print(f"V- share at {temp} K: {steady(temp, FLUX)[1][1]:.3e}")
print(f"Lattice relaxation energy: {RELAX:.2f} eV")
print(f"Vertical energies V-, V2-: {vertical[0]:.2f}, {vertical[1]:.2f} eV")
print(f"Capture barriers V0, V-: {barriers[0]:.3f}, {barriers[1]:.3f} eV")
print(f"With barriers, V- and V0: {with_barriers[1]:.3f}, "
      f"{with_barriers[2]:.3f}")
print(f"V- share, mass 0.31 / 0.58: {mass_shares[0]:.3f} / "
      f"{mass_shares[1]:.3f}")
print(f"Potential fluctuation: {1000*fluctuation:.2f} meV")
print(f"V- share with lowered barrier: {with_fluctuation:.3f}")
print(f"Donor tunnelling reach, no repulsion: {reach*1e7:.1f} nm")
print(f"Vacancies within that reach: {100*tunnel_share:.1f} %")
print(f"Hole-generation threshold: {GAP-E2:.2f} eV")
print(f"Vacancy absorption, upper bound: {N_VAC*OPT1:.3f} cm^-1")
print(f"Spin polarization loss per 1 K warming: {100*warming:.2f} %")
print("finished without a failed check")
```

It prints:

```
Donors, vacancies: 1.0e+16, 1.0e+15 cm^-3
Donor depths: 0.06, 0.12 eV
E1, E2, U: 0.50, 0.70, -0.20 eV
Temperature, kT: 50 K, 4.309 meV
Mass, permittivity, valleys: 0.39, 9.8, 3
Effective Rydberg: 55.3 meV
Light: 100 mW/cm2 at 1.50 eV
Photon flux: 4.161e+17 cm^-2 s^-1
Capture cross section, V0: 1.0e-15 cm2
Optical cross sections V-, V2-: 1.00e-17, 2.95e-18 cm2
Conduction-band density: 1.248e+18 cm^-3
Dark Fermi level from band edge: -0.0612 eV
V2-/V0 crossover Fermi level: -0.60 eV
Equilibrium V- cap, 50 K: 8.33e-11
Equilibrium V- cap, 300 K: 0.0205
Dark V- share: 8.26e-65
Thermal Coulomb factor: 3.439e-05
Its saddle estimate: 3.347e-05
Photoelectron Coulomb factor: 0.295
Capture c1, c2: 7.034e-09, 2.419e-13 cm3/s
Free electrons dark, lit: 8.377e+11, 1.677e+12 cm^-3
V2- photoionization rate: 1.229 s^-1
V- photoionization rate: 4.161 s^-1
V- recapture rate, lit: 0.406 s^-1
V0 capture rate, lit: 1.180e+04 s^-1
Lit shares V2-, V-: 0.2482, 0.7516
Lit share V0: 2.65e-04
Lit V- density: 7.516e+14 cm^-3
V- share from full kinetics: 0.7515
Light R and V- cap: 1.165e-04, 0.9789
Best flux at fixed n: 1.273e+19 cm^-2 s^-1
Half-time after light-off: 2.12 s
V- share without repulsion: 2.08e-04
V- share without freeze-out: 6.44e-04
V- share at 1 mW/cm2: 0.0547
V- share at 10 mW/cm2: 0.3160
V- share at 1000 mW/cm2: 0.9572
V- share at 40 K: 9.838e-01
V- share at 60 K: 1.462e-01
V- share at 77 K: 3.935e-03
V- share at 100 K: 2.380e-04
Lattice relaxation energy: 0.30 eV
Vertical energies V-, V2-: 0.80, 1.00 eV
Capture barriers V0, V-: 0.033, 0.133 eV
With barriers, V- and V0: 0.712, 0.288
V- share, mass 0.31 / 0.58: 0.580 / 0.940
Potential fluctuation: 3.21 meV
V- share with lowered barrier: 0.621
Donor tunnelling reach, no repulsion: 17.5 nm
Vacancies within that reach: 18.0 %
Hole-generation threshold: 2.56 eV
Vacancy absorption, upper bound: 0.010 cm^-1
Spin polarization loss per 1 K warming: 1.96 %
finished without a failed check
```
